# Derrick's scaling identity and the Josephson fluxon

## General statement

**Premises.** A static field $\phi$ on all of $\mathbb R^d$ has the energy

$$E=\sum_k E_k,\qquad E_k=\int\rho_k(\phi,\nabla\phi)\,d^dx .$$

The sum is finite. Each $\rho_k$ is smooth, homogeneous of degree $k$ in the first derivatives, and has no explicit dependence on $x$. Write $\rho=\sum_k\rho_k$. Repeated spatial indices are summed.

**Scaling.** Put $\phi_L(x)=\phi(x/L)$ with $L>0$. Each derivative gives a factor $L^{-1}$ and the volume element gives $L^d$, so

$$E_k(L)=L^{d-k}E_k(1),\qquad L\frac{dE}{dL}=\sum_k(d-k)E_k(L).\tag{1}$$

**Stationarity.** Define the stress tensor

$$T_{ij}=\partial_i\phi\cdot\frac{\partial\rho}{\partial(\partial_j\phi)}-\delta_{ij}\,\rho .$$

For a twice continuously differentiable solution of the Euler–Lagrange equation, $\partial_jT_{ij}=0$. This also holds for a unit vector field $\mathbf n$: the constraint force is parallel to $\mathbf n$, and $\mathbf n\cdot\partial_i\mathbf n=0$. Euler's theorem on homogeneous functions then gives $\partial_j(x_iT_{ij})=T_{ii}=\sum_k(k-d)\rho_k$. Integrate over a ball of radius $R$, with $T_{rr}$ the radial component:

$$\sum_k(d-k)\int_{|x|<R}\rho_k\,d^dx=-R\oint T_{rr}\,dS .\tag{2}$$

Call the solution *localised* if all $\rho_k$ and $T_{ij}$ are absolutely integrable. Then $\oint|T_{rr}|\,dS$ is integrable over $R$. Since $\int^\infty dR/R$ diverges, the right side of (2) tends to zero along some sequence $R\to\infty$. This gives **Derrick's identity**

$$\boxed{\;\sum_k(d-k)E_k=0\;}\tag{3}$$

**Consequences.** Let $\rho_2$ be a positive multiple of $|\nabla\phi|^2$, let $\rho_0\ge0$, and let there be no other term. Then $(d-2)E_2+dE_0=0$.

- For $d=1$: $E_2=E_0$.
- For $d=2$: $E_0=0$.
- For $d\ge3$: $E_2=E_0=0$, so no non-constant localised solution exists.

With an added chiral term, of first degree in the derivatives, (3) in $d=2$ reads $E_1=-2E_0$.

## The long junction: $d=1$

Take a model Josephson junction of infinite length along $X$, with width $w$, magnetic thickness $t$ and critical current density $j_c$. The phase difference $\phi$ is uniform across the width, the supercurrent density is $j_c\sin\phi$, and there is no bias current. With $\Phi_0=h/2e$, the magnetic field is $B=(\Phi_0/2\pi t)\,d\phi/dX$. The energy is the sum of a magnetic and a Josephson part:

$$E=\int\left[\frac{wt\,B^2}{2\mu_0}+\frac{\Phi_0j_cw}{2\pi}(1-\cos\phi)\right]dX .$$

Introduce

$$\lambda_J=\sqrt{\frac{\Phi_0}{2\pi\mu_0tj_c}},\qquad \varepsilon=\frac{\Phi_0j_cw\lambda_J}{2\pi},\qquad x=\frac X{\lambda_J}.$$

The magnetic part becomes $E_2$ and the Josephson part $E_0$:

$$E_2=\varepsilon\int\tfrac12\phi'^2\,dx,\qquad E_0=\varepsilon\int(1-\cos\phi)\,dx .$$

The field equation is $\phi''=\sin\phi$. A fluxon has $\phi(-\infty)=0$ and $\phi(\infty)=2\pi$, so its flux is $t\int B\,dX=\Phi_0$.

### One-mode model

Keep a single degree of freedom, the width $L$ in units of $\lambda_J$:

$$\phi_L=4\arctan e^{x/L},\qquad \phi_L'=\frac2L\operatorname{sech}\frac xL,\qquad 1-\cos\phi_L=2\operatorname{sech}^2\frac xL .$$

Since $\int\operatorname{sech}^2(x/L)\,dx=2L$,

$$E_2=\frac{4\varepsilon}L,\qquad E_0=4\varepsilon L,\qquad E=8\varepsilon\cosh(\ln L).\tag{4}$$

The powers of $L$ are those of (1). The energy is strictly convex in $\ln L$, with its minimum at $L=1$. There $E_2=E_0=4\varepsilon$, as (3) requires.

Substitution in the field equation gives

$$\phi_L''-\sin\phi_L=(L^{-2}-1)\sin\phi_L ,$$

so the minimum of the one-mode model solves the full equation. The two energy densities of this solution agree at each point, both being $2\varepsilon\operatorname{sech}^2x$. This is the local form of (3): in one dimension $T_{11}=\rho_2-\rho_0$ is constant, and it vanishes at infinity.

### Width and shape

For any continuous, piecewise smooth profile running from $0$ to $2\pi$, use $1-\cos\phi=2\sin^2(\phi/2)$ and the Cauchy–Schwarz inequality:

$$\sqrt{E_2E_0}\ge\varepsilon\int\left|\phi'\sin\frac\phi2\right|dx\ge\varepsilon\int_0^{2\pi}\sin\frac\phi2\,d\phi=4\varepsilon .$$

Hence

$$E=E_2+E_0\ \ge\ 2\sqrt{E_2E_0}\ \ge\ 8\varepsilon .\tag{5}$$

The first inequality becomes an equality when $E_2=E_0$, which a choice of width achieves. The second concerns the shape, because the product $E_2E_0$ is independent of $L$. The profile (4) at $L=1$ saturates both, so it minimises the energy among these profiles.

Compare a linear ramp: $\phi=\pi(1+x/L)$ for $|x|\le L$, constant outside. It has

$$E_2=\frac{\pi^2\varepsilon}L,\qquad E_0=2\varepsilon L .$$

Its best width is $L=\pi/\sqrt2$, where $E_2=E_0=\sqrt2\,\pi\varepsilon$. The total exceeds $8\varepsilon$ by 11.1 %. The ramp satisfies (3) but fails the field equation, since $\phi''=0$ on it while $\sin\phi$ is non-zero for $0<|x|<L$. Thus (3) is necessary for a localised solution and is not sufficient.

### Numbers

Assume the model parameters $j_c=$ 1000 A/cm², $t=$ 200 nm and $w=$ 2 µm. The model junction then has $\lambda_J=$ 11.4 µm and $\varepsilon=$ 0.470 eV. Its fluxon energy is $8\varepsilon=$ 3.76 eV.

| Profile | $L$ | $E_2$ (eV) | $E_0$ (eV) | $E$ (eV) | $L\,dE/dL=E_0-E_2$ (eV) |
|---|---|---|---|---|---|
| compressed | 1/2 | 3.76 | 0.940 | 4.70 | −2.82 |
| fluxon | 1 | 1.88 | 1.88 | 3.76 | 0 |
| stretched | 2 | 0.940 | 3.76 | 4.70 | 2.82 |
| best ramp | 2.22 | 2.09 | 2.09 | 4.18 | 0 |

The compressed profile lowers its energy by widening, and the stretched one by narrowing.

## Two dimensions

Extend the same energy to a junction filling the plane. Equation (3) requires $E_0=0$, so $\phi$ is a multiple of $2\pi$ at each point and, by continuity, constant. This junction has no non-constant localised static solution.

### One-mode model with a chiral term

Take instead a unit vector field $\mathbf n$ on the plane, in dimensionless units, with constants $\kappa,u>0$:

$$\rho_2=\tfrac12|\nabla\mathbf n|^2,\qquad \rho_1=\kappa\,(\mathbf n-\mathbf e_z)\cdot(\nabla\times\mathbf n),\qquad \rho_0=\tfrac u2(1-n_z)^2 .$$

The field equation is

$$\mathbf n\times\left[-\nabla^2\mathbf n+2\kappa\,\nabla\times\mathbf n-u(1-n_z)\,\mathbf e_z\right]=0 .$$

In polar coordinates $(r,\chi)$ put $\mathbf n=\sin\theta(r)\,\mathbf e_\chi+\cos\theta(r)\,\mathbf e_z$. The bracket has no radial component, so one equation remains, with primes now denoting $d/dr$:

$$\theta''+\frac{\theta'}r-\frac{\sin\theta\cos\theta}{r^2}+\frac{2\kappa}r\sin^2\theta-u(1-\cos\theta)\sin\theta=0 .\tag{6}$$

Choose the mode $\theta=2\arctan(L/r)$ and write $D=r^2+L^2$. Then $\theta'=-\sin\theta/r=-2L/D$ and $1-\cos\theta=2L^2/D$, so

$$\rho_2=\frac{4L^2}{D^2},\qquad \rho_1=-\frac{8\kappa L^3}{D^2},\qquad \rho_0=\frac{2uL^4}{D^2}.$$

With $\int_0^\infty2\pi r\,dr/D^2=\pi/L^2$,

$$E_2=4\pi,\qquad E_1=-8\pi\kappa L,\qquad E_0=2\pi uL^2 .$$

The powers again follow (1). The minimum over $L$ lies at $L=2\kappa/u$, where

$$E_1=-\frac{16\pi\kappa^2}u=-2E_0 .$$

The left side of (6) equals $2L(2\kappa-uL)\sin\theta/D$, which vanishes at this width. The mode is therefore a solution of the full equation. It is localised, because $|\mathbf n-\mathbf e_z|=O(r^{-1})$ and $|\nabla\mathbf n|=O(r^{-2})$ give $T_{ij}=O(r^{-3})$.

For assumed values $\kappa=$ 0.5 and $u=$ 2, the width is $L=$ 0.500, with $E_2=$ 12.6, $E_1=$ −6.28 and $E_0=$ 3.14.

### Role of the surface term

Replace $\rho_1$ by $\kappa\,\mathbf n\cdot(\nabla\times\mathbf n)$. The added density is a divergence, so the field equation and its solution are unchanged. Its integral is $2\pi\kappa\lim_{r\to\infty}r\sin\theta=4\pi\kappa L$, so the chiral energy becomes $\tilde E_1=-4\pi\kappa L$. At $L=2\kappa/u$,

$$\tilde E_1+2E_0=4\pi\kappa L\ne0 .$$

The added density contributes $-\kappa\sin\theta/r=-2\kappa L/D$ to $T_{rr}$, which is not integrable over the plane. The right side of (2) now tends to $4\pi\kappa L$ and accounts for the difference. Finite $E_k$ alone therefore do not imply (3): the surface term in (2) must vanish as well.